# The Kramers transmission factor from linearised Langevin motion at a barrier top: a program that tests the result

```python
"""Kramers transmission factor at a parabolic barrier top.

Result under test: rate = kappa * (w0/2pi) * exp(-Eb/kT), with
kappa = sqrt(1 + (g/2w)^2) - g/2w.
g: friction rate; w: barrier angular frequency; w0: well angular frequency;
Eb: barrier height; kT: thermal energy.  Valid for a high barrier and for
friction strong enough to thermalise the particle in each well.
The double well is V(x) = Eb*(1-(x/x0)^2)^2.
Reduced units in the tests: w = 1 and, for the double well, x0 = 1.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import norm
from scipy import constants as const


def kramers_factor(friction_ratio):
    """Transmission factor as a function of g/w."""
    return np.sqrt(1 + (friction_ratio / 2)**2) - friction_ratio / 2


def fokker_planck_rate(barrier, friction, n_x=300, n_v=40):
    """One-way double-well rate in units of w; barrier is Eb/kT.

    Velocity: Hermite functions. Position: staggered grid on x > 0.
    The slow mode is odd under (x,v) -> (-x,-v) and decays at twice the rate.
    """
    thermal_speed = 0.5 / np.sqrt(barrier)
    step = 1.6 / n_x
    whole = step * np.arange(1, n_x + 1)
    half = whole - step / 2
    a = barrier * (1 - whole**2)**2 / 2
    b = barrier * (1 - half**2)**2 / 2
    scale = thermal_speed / step
    to_half = scale * sp.diags(
        [np.exp(a - b), -np.exp(a[:-1] - b[1:])], [0, -1])
    to_whole = scale * sp.diags(
        [-np.exp(b - a), np.exp(b[1:] - a[:-1])], [0, 1])
    order = np.arange(1, n_v)
    raise_to_odd = sp.diags([np.sqrt(order) * (order % 2 == 1)], [-1])
    raise_to_even = sp.diags([np.sqrt(order) * (order % 2 == 0)], [-1])
    operator = sp.kron(sp.diags([friction * np.arange(n_v)], [0]),
                       sp.identity(n_x))
    for ladder, gradient in ((raise_to_odd, to_half),
                             (raise_to_even, to_whole)):
        operator = (operator + sp.kron(ladder, gradient)
                    - sp.kron(ladder.T, gradient.T))
    solver = splu(sp.csc_matrix(operator))
    mode = np.zeros(n_x * n_v)
    mode[:n_x] = np.exp(-a)
    mode /= np.linalg.norm(mode)
    for _ in range(5):
        new_mode = solver.solve(mode)
        decay = 1 / (mode @ new_mode)
        mode = new_mode / np.linalg.norm(new_mode)
    return decay / 2


def tst_rate_reduced(barrier):
    """Harmonic transition-state rate of the double well, units of w."""
    return np.sqrt(2) / (2 * np.pi) * np.exp(-barrier)


def memory_root(friction, memory_time):
    """Growth rate over w for exponentially correlated friction."""
    return brentq(lambda r: r*r + friction*r/(1 + r*memory_time) - 1, 0, 1)


def tunnelling_factor(u):
    """Thermal parabolic-barrier factor; u = hbar*w/kT below 2 pi."""
    return (u / 2) / np.sin(u / 2)


def well_factor(u0):
    """Rate factor from quantisation of the well; u0 = hbar*w0/kT."""
    return np.sinh(u0 / 2) / (u0 / 2)


# Model parameters of the worked example (SI inside the program)
eV, ps = const.e, 1e-12
mass = 57 * const.atomic_mass
barrier_height = 0.8 * eV
half_distance = 0.15e-9
friction_rate = 5 / ps
temperature = 500.0
memory_time = 0.02 * ps
pulse_time = 0.1
barrier_error = 0.05 * eV

kT = const.k * temperature
w = 2 * np.sqrt(barrier_height / mass) / half_distance
w0 = np.sqrt(2) * w
ratio = friction_rate / w
B = barrier_height / kT
kappa = kramers_factor(ratio)
growth = kappa * w


# Frequencies against numerical curvature of the potential
def potential(x):
    return barrier_height * (1 - (x / half_distance)**2)**2


dx = 1e-3 * half_distance
for place, expected in ((0.0, -w**2), (half_distance, w0**2)):
    curvature = (potential(place + dx) - 2 * potential(place)
                 + potential(place - dx)) / dx**2 / mass
    assert abs(curvature / expected - 1) < 1e-4

# Growth rate from the drift matrix, kappa from the flux integral
for g in (0.1, ratio, 1.0, 5.0):
    unstable = max(np.linalg.eigvals(np.array([[0, 1], [1, -g]])).real)
    assert abs(unstable - kramers_factor(g)) < 1e-10
    spread = np.sqrt(g / unstable)
    flux = quad(lambda v: v * norm.pdf(v) * norm.cdf(v / spread), -10, 10,
                points=[0], limit=200)[0]
    assert abs(flux * np.sqrt(2 * np.pi) - kramers_factor(g)) < 1e-7

# Limits of weak and strong friction
assert abs(kramers_factor(0.01) - (1 - 0.005)) < 2e-5
assert abs(kramers_factor(100.0) * 100 - 1) < 2e-4

# Langevin trajectories from the barrier top (thermal speed = 1)
rng = np.random.default_rng(12)
n_flux, n_fixed, start_speed = 40000, 20000, 0.5
v = np.concatenate([np.sqrt(-2 * np.log(1 - rng.random(n_flux))),
                    np.full(n_fixed, start_speed)])
x = np.zeros_like(v)
dt = 0.02
damp = np.exp(-ratio * dt)
kick = np.sqrt(1 - damp**2)
for _ in range(600):
    v += x * dt / 2
    x += v * dt / 2
    v = damp * v + kick * rng.standard_normal(v.size)
    x += v * dt / 2
    v += x * dt / 2
kappa_trajectories = 2 * np.mean(x[:n_flux] > 0) - 1
q_trajectories = np.mean(x[n_flux:] > 0)
q_formula = norm.cdf(start_speed / np.sqrt(ratio / kappa))
# tolerances are above four standard errors of the samples
assert abs(kappa_trajectories - kappa) < 0.012
assert abs(q_trajectories - q_formula) < 0.015

# Full double-well rates, extrapolated to an infinitely high barrier
fp_results = []
for g in (0.5, 2.0):
    r10, r20 = [fokker_planck_rate(b, g) / tst_rate_reduced(b)
                for b in (10.0, 20.0)]
    extrapolated = 2 * r20 - r10
    # remaining error is second order in kT/Eb
    assert abs(extrapolated / kramers_factor(g) - 1) < 0.015
    fp_results.append((g, r10, r20, extrapolated))

# Outside the regime: weak friction leaves the wells unthermalised
weak_g, weak_B = 0.05, 8.0
weak = [fokker_planck_rate(weak_B, weak_g, 160, n) / tst_rate_reduced(weak_B)
        for n in (100, 140)]
assert abs(weak[0] / weak[1] - 1) < 0.05
assert weak[1] < 0.75 * kramers_factor(weak_g)

# Energy lost in one round trip from the barrier top: g*S, S = 4/3 reduced
small_g = 1e-3


def turning(t, y):
    return y[1]


turning.direction = 1
turning.terminal = True
path = solve_ivp(lambda t, y: [y[1], y[0] - y[0]**3 - small_g * y[1]],
                 (0, 100), [1e-3, 1e-3], events=turning,
                 rtol=1e-10, atol=1e-12)
assert len(path.t_events[0]) == 1


def reduced_energy(y):
    return y[1]**2 / 2 + (1 - y[0]**2)**2 / 4


loss = reduced_energy(path.y[:, 0]) - reduced_energy(path.y[:, -1])
# first order in friction, hence the two per cent
assert abs(loss / (small_g * 4 / 3) - 1) < 0.02
loss_over_kT = 16 / 3 * ratio * B
# The integral is dimensionless, so the integrator's error control works;
# the momentum and length scales are multiplied in afterwards.
momentum_integral = quad(lambda y: np.sqrt(max(
    1 - potential(y * half_distance) / barrier_height, 0)),
    0, np.sqrt(2), limit=200)[0]
action = (2 * np.sqrt(2 * mass * barrier_height) * half_distance
          * momentum_integral)
assert abs(friction_rate * action / kT / loss_over_kT - 1) < 1e-5

# Anharmonicity of the example, with a check on basis size
exact_ratio = (fokker_planck_rate(B, ratio, 300, 60)
               / (kappa * tst_rate_reduced(B)))
coarse_ratio = (fokker_planck_rate(B, ratio, 200, 45)
                / (kappa * tst_rate_reduced(B)))
assert abs(exact_ratio - coarse_ratio) < 0.005

# Friction memory: transmission from the noise-driven unstable coordinate
tau = memory_time * w
kappa_memory = memory_root(ratio, tau)
drift = np.array([[0, 1, 0], [1, 0, 1], [0, -ratio / tau, -1 / tau]])
values, left = np.linalg.eig(drift.T)
pick = np.argmax(values.real)
lam, vec = values[pick].real, left[:, pick].real
variance = (vec[2] / vec[1])**2 * (ratio / tau + ratio / (tau**2 * lam))
assert abs(1 / np.sqrt(1 + variance) - kappa_memory) < 1e-8

# Quantum factors for the fragment and for a 1 u particle
light_w = w * np.sqrt(mass / const.atomic_mass)
quantum = []
for frequency in (w, light_w):
    u = const.hbar * frequency / kT
    u0 = np.sqrt(2) * u
    average = quad(lambda e: np.exp(-e) * expit(2 * np.pi * e / u), -20, 50,
                   points=[-1, 0, 1], limit=400)[0]
    assert abs(average / tunnelling_factor(u) - 1) < 1e-6
    levels = np.sum(np.exp(-u0 * (np.arange(2000) + 0.5)))
    assert abs(1 / (u0 * levels) / well_factor(u0) - 1) < 1e-8
    quantum.append((tunnelling_factor(u), well_factor(u0)))


def tst_rate(T):
    return w0 / (2 * np.pi) * np.exp(-barrier_height / (const.k * T))


print(f"mass = {mass/const.atomic_mass:.0f} u")
print(f"barrier height = {barrier_height/eV:.2f} eV")
print(f"site separation = {2*half_distance*1e9:.2f} nm")
print(f"friction rate g = {friction_rate*ps:.1f} 1/ps")
print(f"temperature = {temperature:.0f} K")
print(f"kT = {kT/eV:.5f} eV")
print(f"Eb/kT = {B:.3f}")
print(f"barrier frequency w = {w*ps:.3f} rad/ps")
print(f"well frequency w0 = {w0*ps:.3f} rad/ps")
print(f"g/(2w) = {ratio/2:.4f}")
print(f"growth rate = {growth*ps:.3f} 1/ps")
print(f"decaying root = {-(growth+friction_rate)*ps:.3f} 1/ps")
print(f"thermal speed s = {np.sqrt(kT/mass):.1f} m/s")
print(f"outcome spread sigma/s = {np.sqrt(ratio/kappa):.4f}")
print(f"kappa, formula = {kappa:.4f}")
print(f"kappa, trajectories = {kappa_trajectories:.3f}")
print(f"q at v=0.5s, formula = {q_formula:.3f}")
print(f"q at v=0.5s, trajectories = {q_trajectories:.3f}")
print(f"TST rate = {tst_rate(temperature):.4e} 1/s")
print(f"Kramers rate = {kappa*tst_rate(temperature):.4e} 1/s")
print(f"pulse time = {pulse_time:.1f} s")
print(f"hops per pulse = {kappa*tst_rate(temperature)*pulse_time:.0f}")
for T in (400.0, 600.0):
    print(f"Kramers rate at {T:.0f} K = {kappa*tst_rate(T):.3e} 1/s")
for rate in (1.0, 10.0):
    print(f"kappa at g={rate:.0f} 1/ps = {kramers_factor(rate/ps/w):.4f}")
for g, r10, r20, limit in fp_results:
    print(f"g/w={g:.1f}: k/kTST at Eb/kT=10, 20 = {r10:.4f}, {r20:.4f}")
    print(f"  extrapolated, formula = {limit:.4f}, {kramers_factor(g):.4f}")
print(f"weak friction case: g/w = {weak_g:.2f}, Eb/kT = {weak_B:.0f}")
print(f"  gS/kT = {16/3*weak_g*weak_B:.2f}")
print(f"  k/kTST, full = {weak[1]:.3f}")
print(f"  kappa, formula = {kramers_factor(weak_g):.3f}")
print(f"example gS/kT = {loss_over_kT:.1f}")
print(f"full classical rate/Kramers rate = {exact_ratio:.4f}")
print(f"tunnelling factor = {quantum[0][0]:.5f}")
print(f"well quantisation factor = {quantum[0][1]:.5f}")
print(f"divergence temperature = {const.hbar*w/(2*np.pi*const.k):.1f} K")
print(f"memory time = {memory_time/ps:.2f} ps")
print(f"kappa with memory = {kappa_memory:.4f}")
print(f"barrier error = {barrier_error/eV:.2f} eV")
print(f"rate factor from barrier error = {np.exp(barrier_error/kT):.2f}")
print(f"1 u particle: w = {light_w*ps:.1f} rad/ps")
print(f"1 u particle: kappa = {kramers_factor(friction_rate/light_w):.4f}")
print(f"1 u particle: gS/kT = {16/3*friction_rate/light_w*B:.2f}")
print(f"1 u particle: tunnelling factor = {quantum[1][0]:.4f}")
print(f"1 u particle: well factor = {quantum[1][1]:.4f}")
print("tests ok")
```

Printed output:

```
mass = 57 u
barrier height = 0.80 eV
site separation = 0.30 nm
friction rate g = 5.0 1/ps
temperature = 500 K
kT = 0.04309 eV
Eb/kT = 18.567
barrier frequency w = 15.516 rad/ps
well frequency w0 = 21.943 rad/ps
g/(2w) = 0.1611
growth rate = 13.216 1/ps
decaying root = -18.216 1/ps
thermal speed s = 270.1 m/s
outcome spread sigma/s = 0.6151
kappa, formula = 0.8518
kappa, trajectories = 0.852
q at v=0.5s, formula = 0.792
q at v=0.5s, trajectories = 0.789
TST rate = 3.0162e+04 1/s
Kramers rate = 2.5692e+04 1/s
pulse time = 0.1 s
hops per pulse = 2569
Kramers rate at 400 K = 2.477e+02 1/s
Kramers rate at 600 K = 5.672e+05 1/s
kappa at g=1 1/ps = 0.9683
kappa at g=10 1/ps = 0.7284
g/w=0.5: k/kTST at Eb/kT=10, 20 = 0.7626, 0.7726
  extrapolated, formula = 0.7827, 0.7808
g/w=2.0: k/kTST at Eb/kT=10, 20 = 0.4013, 0.4081
  extrapolated, formula = 0.4149, 0.4142
weak friction case: g/w = 0.05, Eb/kT = 8
  gS/kT = 2.13
  k/kTST, full = 0.449
  kappa, formula = 0.975
example gS/kT = 31.9
full classical rate/Kramers rate = 0.9889
tunnelling factor = 1.00234
well quantisation factor = 1.00469
divergence temperature = 18.9 K
memory time = 0.02 ps
kappa with memory = 0.8815
barrier error = 0.05 eV
rate factor from barrier error = 3.19
1 u particle: w = 117.1 rad/ps
1 u particle: kappa = 0.9789
1 u particle: gS/kT = 4.23
1 u particle: tunnelling factor = 1.1470
1 u particle: well factor = 1.2891
tests ok
```
